## Current step at the gap sum and singularity at the gap difference

Two superconductors with gaps $0<\Delta_1\le\Delta_2$ are joined by a tunnel barrier of normal-state resistance $R_N$. Both are at temperature $T$, and $f(E)=1/(e^{E/kT}+1)$. The elementary charge is $e>0$. Energies in each electrode are counted from its own chemical potential, with $\mu_1-\mu_2=eV>0$, and $I$ is positive when electrons flow from 1 to 2. $I$ denotes the dc quasiparticle current. The results derived below are as follows.

- At $eV=\Delta_1+\Delta_2$ the current jumps upward by
$$\delta I=\frac{\pi\sqrt{\Delta_1\Delta_2}}{2eR_N}\,\bigl[1-f(\Delta_1)-f(\Delta_2)\bigr].\tag{1}$$
- For $\Delta_1<\Delta_2$ and $T>0$, the current near $eV=\Delta_2-\Delta_1$ is
$$I=\frac{\sqrt{\Delta_1\Delta_2}}{2eR_N}\,\bigl[f(\Delta_1)-f(\Delta_2)\bigr]\ln\frac{\Delta_1}{|eV-\Delta_2+\Delta_1|}+O(1).\tag{2}$$

For $\Delta_1=\Delta_2=\Delta$ the identity $1-2f(\Delta)=\tanh(\Delta/2kT)$ turns (1) into $\delta I=(\pi\Delta/2eR_N)\tanh(\Delta/2kT)$.

## First derivation: the semiconductor model

**The current integral.** Each electrode is treated as a set of one-electron levels with reduced density of states
$$N_j(E)=\frac{|E|}{\sqrt{E^2-\Delta_j^2}}\quad(|E|>\Delta_j),\qquad N_j(E)=0\quad(|E|<\Delta_j).$$
Tunnelling conserves energy, so level $E$ in electrode 1 faces level $E+eV$ in electrode 2. The forward rate carries the factor $f(E)[1-f(E+eV)]$ and the backward rate $f(E+eV)[1-f(E)]$. Their difference is $f(E)-f(E+eV)$. With an energy-independent tunnelling probability,
$$I=\frac{1}{eR_N}\int_{-\infty}^{\infty}N_1(E)N_2(E+eV)\,[f(E)-f(E+eV)]\,dE.\tag{3}$$
The prefactor follows from the normal state: for $N_1=N_2=1$ the integral equals $eV$, and $I=V/R_N$.

For $V>0$ the integrand is nonzero in three windows:

- (a) $E<-\Delta_1$ and $E+eV>\Delta_2$, which is open for $eV>\Delta_1+\Delta_2$;
- (b) $E>\Delta_1$ and $E+eV>\Delta_2$;
- (c) $E<-\Delta_1$ and $E+eV<-\Delta_2$.

**The step.** Let $\varepsilon=eV-\Delta_1-\Delta_2>0$. In window (a) put $E=-\Delta_1-x$ and $E+eV=\Delta_2+y$, so that $x+y=\varepsilon$ with $x,y>0$. Since $f(-E)=1-f(E)$, the contribution of this window is
$$I_a=\frac{1}{eR_N}\int_0^{\varepsilon}\frac{G(x,\varepsilon-x)}{\sqrt{x(\varepsilon-x)}}\,dx,$$
$$G(x,y)=\frac{(\Delta_1+x)(\Delta_2+y)}{\sqrt{(2\Delta_1+x)(2\Delta_2+y)}}\,\bigl[1-f(\Delta_1+x)-f(\Delta_2+y)\bigr].$$
The substitution $x=\varepsilon\sin^2\theta$ gives $dx/\sqrt{x(\varepsilon-x)}=2\,d\theta$ with $0<\theta<\pi/2$. As $\varepsilon\to0^+$ the continuous function $G$ tends to $G(0,0)$, and
$$I_a\to\frac{\pi\,G(0,0)}{eR_N},\qquad G(0,0)=\frac{\sqrt{\Delta_1\Delta_2}}{2}\,[1-f(\Delta_1)-f(\Delta_2)].$$
Below the threshold $I_a=0$.

Windows (b) and (c) are continuous there. In (b), the condition $E>\Delta_1$ makes $E+eV$ exceed $\Delta_2$ by about $2\Delta_1$ or more. In (c), $|E|>\Delta_2+eV>\Delta_1$. In each window one density of states therefore stays finite, while the other has an integrable edge. The jump of the total current is that of $I_a$, which proves (1).

**The logarithm.** Let $\Delta_1<\Delta_2$, $T>0$ and $\eta=eV-(\Delta_2-\Delta_1)$. In window (b) put $E=\Delta_1+x$, so that $E+eV=\Delta_2+x+\eta$. The lower limit is $x_0=\max(0,-\eta)$, and
$$I_b=\frac{1}{eR_N}\int_{x_0}^{\infty}\frac{H(x,\eta)}{\sqrt{x(x+\eta)}}\,dx,$$
$$H(x,\eta)=\frac{(\Delta_1+x)(\Delta_2+x+\eta)}{\sqrt{(2\Delta_1+x)(2\Delta_2+x+\eta)}}\,\bigl[f(\Delta_1+x)-f(\Delta_2+x+\eta)\bigr].$$
Cut the integral at a fixed $X>0$. The part beyond $X$ is bounded. Below $X$, write $H(x,\eta)=H(x_0,\eta)+O(x-x_0)$. The second term contributes a bounded amount, because $(x-x_0)/\sqrt{x(x+\eta)}\le1$ for either sign of $\eta$. The first term multiplies
$$\int_{x_0}^{X}\frac{dx}{\sqrt{x(x+\eta)}}=\begin{cases}2\,\mathrm{arsinh}\sqrt{X/\eta}, & \eta>0,\\ 2\,\mathrm{arcosh}\sqrt{X/|\eta|}, & \eta<0,\end{cases}$$
and both forms tend to $\ln(4X/|\eta|)$. Since $H(x_0,\eta)=H(0,0)+O(\eta)$ and $\eta\ln|\eta|\to0$, the coefficient of the logarithm is
$$\frac{H(0,0)}{eR_N}=\frac{\sqrt{\Delta_1\Delta_2}}{2eR_N}\,[f(\Delta_1)-f(\Delta_2)].$$
Window (a) is closed at this voltage, and (c) is continuous by the argument given above. This proves (2). Because $f$ decreases with energy, the coefficient is positive and the singularity is a peak.

**Equal gaps.** For $\Delta_1=\Delta_2=\Delta$ the singular point moves to $V=0$, where the coefficient in (2) vanishes. Windows (b) and (c) then contribute equally. For small $V$ their occupation difference at the edge is $-eV f'(\Delta)$, and the same edge integral gives
$$\frac{I}{V}=\frac{\Delta}{4kT R_N\cosh^2(\Delta/2kT)}\,\ln\frac{\Delta}{eV}+O(1)\qquad(V\to0^+).$$
The current tends to zero, while the ratio $I/V$ diverges logarithmically.

## Second derivation: Bogoliubov quasiparticles and critical points

**The processes.** Let $k$ label states of electrode 1 and $q$ states of electrode 2. The tunnelling operator is $A+A^\dagger$ with $A=\sum_{kq\sigma}t\,c^\dagger_{q\sigma}c_{k\sigma}$. For normal-state energy $\xi$ the quasiparticle energy is $E=\sqrt{\xi^2+\Delta^2}$, and
$$c_{k\sigma}=u_k\gamma_{k\sigma}+\sigma v_k\gamma^\dagger_{-k,-\sigma},\qquad u^2=\tfrac12\Bigl(1+\frac{\xi}{E}\Bigr),\quad v^2=\tfrac12\Bigl(1-\frac{\xi}{E}\Bigr),\quad \sigma=\pm1.$$
The operator $A$ moves one electron from 1 to 2 and supplies the energy $eV$ to the quasiparticles; $A^\dagger$ does the reverse. Final states are distinguished by the number of electrons transferred, so the amplitudes of $A$ and $A^\dagger$ do not interfere.

The golden rule, with each process taken minus its inverse, gives for $V>0$ the following net weights, where $f_j=f(E_j)$.

| Process under $A$ | Energy condition | Net weight |
|---|---|---|
| one quasiparticle created on each side | $E_1+E_2=eV$ | $v_1^2u_2^2(1-f_1-f_2)$ |
| quasiparticle moves from 1 to 2 | $E_2-E_1=eV$ | $u_1^2u_2^2(f_1-f_2)$ |
| quasiparticle moves from 2 to 1 | $E_1-E_2=eV$ | $v_1^2v_2^2(f_2-f_1)$ |

The first weight uses $(1-f_1)(1-f_2)-f_1f_2=1-f_1-f_2$. The fourth product in $A$, which annihilates a quasiparticle on each side, would require $E_1+E_2=-eV$ and drops out.

Let $\nu_1,\nu_2$ be constant normal densities of states per spin. Under $\xi_j\to-\xi_j$ the energy $E_j$ is unchanged and $u_j^2$ and $v_j^2$ are exchanged. Since $u_j^2+v_j^2=1$, averaging over both signs replaces each product of coherence factors by $1/4$. With the two spin directions counted and $1/R_N=4\pi e^2|t|^2\nu_1\nu_2/\hbar$,
$$I=\frac{1}{4eR_N}\iint d\xi_1d\xi_2\,\bigl\{(1-f_1-f_2)\,\delta(E_1+E_2-eV)$$
$$\qquad+(f_1-f_2)\,\delta(E_2-E_1-eV)+(f_2-f_1)\,\delta(E_1-E_2-eV)\bigr\}.\tag{4}$$
For zero gaps $E_j=|\xi_j|$, and the double integral with its factor $1/4$ becomes
$$\int_0^{eV}[1-f(E)-f(eV-E)]\,dE+2\int_0^\infty[f(E)-f(E+eV)]\,dE=eV,$$
which confirms the identification of $R_N$.

**Coordinates for the critical points.** The current is now a sum of integrals along level curves in the $(\xi_1,\xi_2)$ plane. Because $dE_j/d\xi_j=\xi_j/E_j$, each of the functions $E_1+E_2$ and $\pm(E_2-E_1)$ has one critical point, the origin. Define $s_j$ with the sign of $\xi_j$ by $s_j^2=E_j-\Delta_j$. Then
$$\xi_j=s_j\sqrt{2\Delta_j+s_j^2},\qquad J_j=\frac{d\xi_j}{ds_j}=\frac{2(\Delta_j+s_j^2)}{\sqrt{2\Delta_j+s_j^2}},\qquad J_j(0)=\sqrt{2\Delta_j}.$$

**A minimum gives the step.** With $\varepsilon=eV-\Delta_1-\Delta_2$, the first delta function in (4) becomes $\delta(s_1^2+s_2^2-\varepsilon)$. Its level curve is a circle for $\varepsilon>0$ and is empty for $\varepsilon<0$. In polar coordinates $\int\delta(r^2-\varepsilon)\,r\,dr=1/2$, so as $\varepsilon\to0^+$
$$\iint d\xi_1d\xi_2\,\delta(E_1+E_2-eV)\to\tfrac12\cdot2\pi\,J_1(0)J_2(0)=2\pi\sqrt{\Delta_1\Delta_2}.$$
Multiplication by $[1-f(\Delta_1)-f(\Delta_2)]/(4eR_N)$ gives (1). The level curves of the other two terms stay away from the origin at this voltage, and these terms are continuous.

**A saddle gives the logarithm.** With $\eta=eV-(\Delta_2-\Delta_1)$, the second delta function becomes $\delta(s_2^2-s_1^2-\eta)$. Put $p=s_2-s_1$ and $q=s_2+s_1$, so that $ds_1ds_2=\tfrac12dp\,dq$. In the square $|p|,|q|<P$,
$$\tfrac12\iint\delta(pq-\eta)\,dp\,dq=\tfrac12\cdot2\int_{|\eta|/P}^{P}\frac{dp}{p}=\ln\frac{P^2}{|\eta|}.$$
The smooth weight $J_1J_2(f_1-f_2)$ is even in $s_1$ and in $s_2$. It differs from its value at the origin by $O(p^2+q^2)$, and on the curve $q=\eta/p$ this difference integrates to a bounded amount. The curve outside the square also contributes a bounded amount. The coefficient of $\ln(1/|\eta|)$ is therefore
$$\frac{J_1(0)J_2(0)}{4eR_N}\,[f(\Delta_1)-f(\Delta_2)]=\frac{\sqrt{\Delta_1\Delta_2}}{2eR_N}\,[f(\Delta_1)-f(\Delta_2)].$$
At this voltage the first term of (4) vanishes. The third has the level curve $s_1^2-s_2^2=eV+\Delta_2-\Delta_1>0$, which avoids the origin. This gives (2).

## Values for a model junction

Consider a model junction of the Al/AlOx/Al type at 0.3 K, with assumed gaps $\Delta_1=$ 0.18 meV and $\Delta_2=$ 0.22 meV and an assumed resistance $R_N=$ 100 Ω. The values below belong to this model.

| Quantity | Value |
|---|---|
| $eV$ at the step | 0.400 meV |
| $1-f(\Delta_1)-f(\Delta_2)$ | 0.99885 |
| step $\delta I$ | 3.12 × 10⁻⁶ A |
| $\delta I$ divided by $V/R_N$ at the step | 0.781 |
| $eV$ at the logarithmic peak | 0.0400 meV |
| coefficient of the logarithm in (2) | 7.40 × 10⁻¹⁰ A |

Each tenfold reduction of $|\eta|$ raises the logarithmic term by 1.71 × 10⁻⁹ A.

## What each route assumes

**Both routes** assume:

- tunnelling to lowest order, with a strength independent of energy;
- constant normal densities of states over the energies that contribute;
- isotropic gaps with unbroadened BCS spectra;
- equilibrium occupations at a common temperature, and a constant voltage.

**The semiconductor model** takes as its premise that an electron tunnels between one-electron levels with density $N_j(E)$ and occupation $f(E)$. Coherence factors do not enter. The step and the logarithm then follow from the coincidence of two inverse-square-root edges.

**The quasiparticle route** starts from the BCS mean-field states and the tunnelling operator. It assumes that $|t|^2$ is the same for $\xi$ and $-\xi$, which removes the coherence factors, and that final states are distinguished by the transferred charge, which separates the quasiparticle current from the Josephson terms. The step and the logarithm then follow from a minimum and a saddle in two dimensions.

The second set of premises implies the starting formula of the first: with $\int d\xi_j\,g(E_j)=2\int_{\Delta_j}^{\infty}N_j(E)\,g(E)\,dE$, the three terms of (4) become windows (a), (b) and (c) of (3).